Averaging Effective Mass and Permittivity Across a Midway Material Interface

When an interface lies between two mesh nodes, each equation of a Poisson–Schrodinger calculation of an inversion layer needs one number that neither material supplies: the coefficient of the mesh link that crosses from oxide to silicon. The effective mass and the permittivity both change there, and it is tempting to send both through the same averaging routine. The choice decides whether the error falls as the square of the mesh step or in proportion to it. For an interface midway between two nodes, the mass needs the arithmetic mean and the permittivity the harmonic mean.

**1. Equations and interface conditions**

Let z be the depth, with material 1 (oxide) at z < 0 and material 2 (silicon) at z > 0. The envelope function ψ and the potential φ obey

−(ħ²/2) d/dz[(1/m) dψ/dz] + Vψ = Eψ  (1)

d/dz[ε dφ/dz] = −ρ  (2)

Here V is the potential energy, ρ the charge density and ε the full permittivity, ε₀ included. The position of 1/m between the two derivatives is part of the model, and the result rests on it. Define the fluxes

F = (1/m) dψ/dz,  G = ε dφ/dz  (3)

G is minus the electric displacement. Integrating (1) from −η to η gives F(η) − F(−η) = (2/ħ²)∫(V − E)ψ dz. The integrand is bounded if the interface carries no delta potential, so the integral vanishes as η → 0 and F is continuous. In the same way G is continuous if there is no sheet charge. ψ and φ are continuous too, since a jump would make the flux infinite. The slopes do jump: ψ' = mF and φ' = G/ε take different values on the two sides.

Place the nodes at z_j = (j − 1/2)h. The interface then lies midway between z₀ = −h/2 and z₁ = +h/2. The cell of node j extends h/2 to either side of it, so each cell contains one material and the interface is a cell face.

**2. Balance over one cell**

Integrate (1) and (2) over the cell of node j. The derivative of the flux integrates to a difference of face values. The source is smooth inside the cell, so the midpoint rule has an error of order h³:

F_{j+1/2} − F_{j−1/2} = (2h/ħ²)(V_j − E)ψ_j + O(h³)  (4)

G_{j+1/2} − G_{j−1/2} = −hρ_j + O(h³)  (5)

No material average has entered. It enters when a face flux is expressed through the two neighbouring node values.

**3. The link that crosses the interface**

Write F₀ and G₀ for the fluxes at z = 0. The difference of ψ across the link is the integral of its slope, and the slope is mF:

ψ₁ − ψ₀ = m₁ ∫_{−h/2}^{0} F dz + m₂ ∫_{0}^{h/2} F dz  (6)

F is continuous and has a bounded derivative on each side, so F = F₀ + O(h) throughout the link. Each integral is therefore hF₀/2 + O(h²), and

ψ₁ − ψ₀ = hF₀(m₁ + m₂)/2 + O(h²)  (7)

Solving for the flux,

F₀ = (ψ₁ − ψ₀)/(h m_A) + O(h),  m_A = (m₁ + m₂)/2  (8)

For the potential the slope is G/ε, so the permittivities enter as reciprocals:

φ₁ − φ₀ = (hG₀/2)(1/ε₁ + 1/ε₂) + O(h²)  (9)

G₀ = ε_H(φ₁ − φ₀)/h + O(h),  ε_H = 2ε₁ε₂/(ε₁ + ε₂)  (10)

The other links lie in one material and use its own coefficient. Putting the fluxes into (4) and multiplying by −ħ²/(2h) gives the Schrodinger stencils at the two nodes beside the interface:

−(ħ²/2h²)[(ψ₁ − ψ₀)/m_A − (ψ₀ − ψ₋₁)/m₁] + V₀ψ₀ = Eψ₀
−(ħ²/2h²)[(ψ₂ − ψ₁)/m₂ − (ψ₁ − ψ₀)/m_A] + V₁ψ₁ = Eψ₁  (11)

Dividing (5) by h gives the Poisson stencils:

[ε_H(φ₁ − φ₀) − ε₁(φ₀ − φ₋₁)]/h² = −ρ₀
[ε₂(φ₂ − φ₁) − ε_H(φ₁ − φ₀)]/h² = −ρ₁  (12)

The two means express one rule. Each flux is a coefficient times a slope, with coefficient 1/m in one equation and ε in the other. The two half-links carry the same flux, like resistors in series, so the reciprocals of the coefficient are averaged. The reciprocal of 1/m is m, which gives the arithmetic mean of mass; the reciprocal of ε gives the harmonic mean of permittivity. A code that stores 1/m and averages the stored values arithmetically has in effect used the harmonic mass

m_H = 2m₁m₂/(m₁ + m₂)  (13)

Two limits show what is at stake. If ε₂ → ∞, material 2 becomes a metal with no voltage across it. Then ε_H → 2ε₁, and the link drop is hG₀/(2ε₁), the drop across the half-link of dielectric. The arithmetic mean would diverge and remove that drop. If instead the materials differ little, the choice matters little:

m_A − m_H = [(m₁ + m₂)² − 4m₁m₂]/[2(m₁ + m₂)] = (m₁ − m₂)²/[2(m₁ + m₂)]  (14)

The difference is of second order in the contrast.

**4. Why an error of order h in one flux is harmless**

Equation (8) fixes the interface flux only to order h, which seems too poor for a second-order method. To see the size of the damage, keep the next term in (6). On side i write F = F₀ + F'_i z. The integral of z is −h²/8 over the left half-link and +h²/8 over the right one. Since m_iF'_i = ψ''_i,

ψ₁ − ψ₀ = h m_A F₀ + (h²/8)(ψ''₂ − ψ''₁) + O(h³)  (15)

where ψ''₁ and ψ''₂ are the curvatures at z = 0 on the two sides. The mass that would make the link relation hold for the continuous solution is therefore

m_eff = (ψ₁ − ψ₀)/(hF₀) = m_A + h(ψ''₂ − ψ''₁)/(8F₀) + O(h²)  (16)

The same steps for the potential give

1/ε_eff = 1/ε_H + h(φ''₂ − φ''₁)/(8G₀) + O(h²)  (17)

Take Poisson's equation first, with a given charge, a fixed gate potential and zero flux at the far end. The fluxes follow by summing (5) from the far end. There are about 1/h cells, each with an error of order h³, so the fluxes are correct to order h². The potential follows by summing link differences. Ordinary links are centred on their face and have errors of order h³, which again sum to order h². The interface link adds one error of order h², and the gate link, of length h/2, adds at most one more. The whole potential is thus second-order accurate. With the arithmetic permittivity, the interface link alone is wrong by an amount of order h, and that error passes undiminished into the voltage.

For the energy level, compare the sampled continuous solution with the discrete one. The continuous solution obeys the discrete relations apart from defects b and d:

F_{j+1/2} − F_{j−1/2} = (2h/ħ²)(V_j − E)ψ_j + b_j
ψ_{j+1} − ψ_j = h m_{j+1/2}F_{j+1/2} + d_{j+1/2}  (18)

The discrete solution w, with flux W and energy E_h, obeys the same relations without defects. Let both functions vanish at the outer walls, and include the wall links, of length h/2, in the sums over links. Multiply the first line of (18) by w_j and sum over nodes. Summation by parts gives

Σ w_j(F_{j+1/2} − F_{j−1/2}) = −Σ F(w_{j+1} − w_j) = −Σ h m F W  (19)

Multiplying the discrete balance by ψ_j gives in the same way

Σ ψ_j(W_{j+1/2} − W_{j−1/2}) = −Σ W(ψ_{j+1} − ψ_j) = −Σ h m F W − Σ W d  (20)

Subtract (20) from (19). The common term cancels and the left side is ΣWd. On the right, the potential terms cancel and leave (2h/ħ²)(E_h − E)Σwψ + Σwb. Hence

(E_h − E) hΣwψ = (ħ²/2)[Σ W d − Σ w b]  (21)

With the mass m_A, the ordinary defects are of order h³ and sum to order h², and the interface defect is one term of order h². The wall links do no worse: ψ = 0 at a wall, so (1) makes ψ'' vanish there and removes their h² term. The level is second-order accurate.

**5. What the wrong mean does**

Suppose the interface link is given another mass m_w. By (15), its defect becomes

d = h(m_A − m_w)F₀ + O(h²)  (22)

Normalise both states, so that hΣwψ → 1, and take the discrete state to converge to the continuous one, so that W₀ → F₀. Then (21) gives, to first order in h,

E_h − E ≈ (ħ²/2) h F₀² (m_A − m_w)  (23)

Since m_H < m_A, the harmonic mass raises the level. The calculation still converges to the right energy, but at first order. The arithmetic mass is thus needed for second-order accuracy, not for convergence. Equivalently, it is needed if the link formula is to return the correct flux at leading order from the exact node values.

The derivation of (21) also applies to two discrete solutions on the same mesh: u, with mass m_A, and w, with mass m_w. There is then no defect except in the interface link, and

(E_w − E_A) hΣuw = (ħ²/2) h (m_A − m_w) F_u F_w  (24)

with F_u and F_w the two discrete interface fluxes. This holds at any mesh step.

For the permittivity, let D = |G₀| be the magnitude of the displacement at the interface. With ε_A = (ε₁ + ε₂)/2, the voltage missing from the link is

hD(1/ε_H − 1/ε_A) = hD[(ε₁ + ε₂)/(2ε₁ε₂) − 2/(ε₁ + ε₂)] = hD(ε₁ − ε₂)²/[2ε₁ε₂(ε₁ + ε₂)]  (25)

Dividing by the oxide field D/ε₁ turns this into a thickness of oxide that the mesh has lost:

t_lost = h(ε₂ − ε₁)²/[2ε₂(ε₁ + ε₂)]  (26)

For ε₂ → ∞ this tends to h/2, the half-link of the metal limit above.

**6. A silicon inversion layer under 2 nm of oxide**

Take (100) silicon under 2 nm of SiO₂, with relative permittivities 11.7 and 3.9 and a surface field of 1 MV/cm (0.1 V/nm) in the silicon. Continuity of displacement makes the oxide field 1 × 11.7/3.9 = 3 MV/cm. The barrier is 3.1 eV and the oxide mass 0.5 m₀. Silicon has two confinement masses, 0.916 m₀ (heavy) and 0.19 m₀ (light), according to the orientation of the valley. All are rough typical values. The Schrodinger problem has linear potentials on both sides, hard outer walls and no in-plane motion. Its reference levels come from matching Airy functions at the interface: 165.8 meV for the heavy mass and 254.7 meV for the light one.

For the heavy mass the means are

m_A = (0.5 + 0.916)/2 = 0.708 m₀
m_H = 2 × 0.5 × 0.916/1.416 = 0.647 m₀  (27)

The effective link mass (16), taken from the Airy solution, is 0.6995 m₀ at h = 0.02 nm and 0.7037 m₀ at 0.01 nm. Its distance from m_A halves with h, as (16) says.

With the arithmetic mass, the level error is −0.035 meV at h = 0.025 nm and −0.0088 meV at 0.0125 nm, a factor of four. With the harmonic mass it is 0.127 and 0.072 meV, a factor of 1.8 that moves towards two on finer meshes. Formula (23) predicts a shift of 6.46 meV per nm of mesh step between the two choices, and the finest mesh gives the same figure. For the light mass the prediction is 29.4 meV per nm and the mesh gives 29.5. The mass differences m_A − m_H are similar, 0.061 and 0.070 m₀. The larger shift comes mainly from F₀², which is about four times larger for the light mass.

The coarse meshes look different. At h = 0.1 nm the heavy level is wrong by −0.55 meV with the arithmetic mass and by only 0.09 meV with the harmonic one. On halving h, the harmonic error grows to 0.18 meV. Two errors of opposite sign are competing:

error with m_A ≈ −Bh²,  error with m_H ≈ Ah − Bh²  (28)

Here A = 6.46 meV/nm, and the arithmetic error at 0.05 nm gives B = 0.140/0.05² = 56 meV/nm². The harmonic error is the smaller in magnitude when Ah < 2Bh², that is for

h > A/(2B) = 6.46/112 = 0.058 nm  (29)

For the light mass, B = 0.430/0.05² = 172 meV/nm² and the crossover is at 0.086 nm. This agrees with the computed errors for both masses: the harmonic mean looks better at 0.1 and 0.2 nm and worse at 0.05 nm and below.

Most of B comes from the interface itself. By (15) and (21), the interface link contributes (ħ²/2)hF₀²(m_eff − m_A) to the arithmetic error. Relative to the shift (23) this is smaller by the ratio of mass differences. At h = 0.01 nm it is

0.0646 meV × (−0.0043/0.0611) = −0.0045 meV  (30)

against a total of −Bh² = −0.0056 meV. The sign has a simple origin. Under the barrier ψ'' is positive, in the silicon at the interface it is negative, and F₀ is positive, so the correction in (16) is negative. If the barrier is nearly constant over the decay length 1/κ, then ψ ∝ exp(κz) in the oxide, F₀ = κψ/m₁, and the oxide part of the correction is −κh m₁/8. The mesh must be fine enough for this to be small beside m_A − m_H before the choice of mean dominates the error. A comparison on one coarse mesh therefore cannot identify the right mean, whereas the rate of convergence on fine meshes can.

The Poisson problem is solved separately, with a prescribed layer charge that decays as exp(−z/λ), λ = 1.2 nm, and zero flux at the end of a 20 nm silicon region. Apart from a negligible charge tail, the voltage drop is the oxide field times its thickness plus the silicon surface field times λ:

0.3 × 2 + 0.1 × 1.2 = 0.72 V  (31)

The relative means are

ε_H = 2 × 3.9 × 11.7/15.6 = 5.85,  ε_A = 7.80  (32)

The analytic potential gives a link permittivity of 5.856 at h = 0.02 nm and 5.853 at 0.01 nm, closing in on ε_H. By (26), the arithmetic mean loses

t_lost = h × 7.8²/(2 × 11.7 × 15.6) = 0.167h  (33)

At h = 0.1 nm this is 0.017 nm of oxide and, at 0.3 V/nm, 5.0 mV. The computed voltage errors are −0.14 mV with the harmonic mean and −5.14 mV with the arithmetic mean, which differ by that amount. Here no cancellation helps the wrong choice: both contributions are negative. These comparisons hold the layer charge fixed. At fixed gate voltage, the lost oxide would instead make the charge too large.

**7. The model beside a real device**

The oxide field is about 0.3 of a rough breakdown field of 10 MV/cm, and the estimated tunnelling width of the heavy level, about 10⁻¹² eV, is negligible here. Two larger simplifications are the linear silicon potential and the neglect of exchange between the electrons. A local-density estimate of exchange, with all the charge shared equally by the two heavy valleys at zero temperature, lowers that level by about 30 meV. The linear potential can matter about as much. If every field line ended on the layer, its density would be 6.5 × 10¹² cm⁻², and its own charge would lower the heavy level by about 29 meV in first order. With a doping of 10¹⁸ cm⁻³ and a band bending of 0.95 V, depletion charge would take 3.5 × 10¹² cm⁻² of that, and the shift would be roughly halved. The image potential, evaluated at the mean depth, is about +14 meV for a very thick oxide, but a metal gate behind 2 nm of oxide reduces it to about +3 meV at that depth. An average over the state would be larger, because the image potential rises steeply towards the interface. It has no definite value in this model: the classical form grows as 1/z while ψ does not vanish at z = 0, so the average diverges logarithmically and depends on where the form is cut off. Over the silicon side, with the gate, it is about 6 meV for a cutoff at 0.3 nm and 8 meV at 0.1 nm. Nonparabolicity, with a rough coefficient of 0.5 eV⁻¹, gives about −3 meV. An oxide mass of 0.4 instead of 0.5 m₀ moves the level by 0.9 meV. At 300 K the thermal energy is 26 meV and the light ground level lies 89 meV above the heavy one, a Boltzmann factor of about 0.03. There are four light valleys against two heavy ones, and their in-plane density-of-states mass is √(0.19 × 0.916) = 0.42 m₀ against 0.19 m₀. With the splitting of this linear potential, the light level would therefore hold about 0.14 as many electrons as the heavy one in the nondegenerate limit. Filling of the heavy level raises this ratio, and so does the layer's own charge, which lowers the light level more than the heavy one; exchange acts the other way. A device calculation should therefore allow for more than one populated level.

At h = 0.1 nm, the choice of mass mean shifts the levels by 0.6 and 2.9 meV, less than the largest of these omissions. The right mean does not make this simple model accurate for a device. It removes a first-order mesh error that would otherwise be mixed with the physics under study.

**8. When the stencil must change**

If the interface carries a sheet charge σ, the flux jumps: G₂ = G₁ − σ. Using each flux in its own half-link gives

φ₁ − φ₀ = (h/2)(G₁/ε₁ + G₂/ε₂) = hG₁/ε_H − hσ/(2ε₂)  (34)

The harmonic mean survives, but the link needs a source term, and the cells on the two sides see different face fluxes.

If the interface lies a fraction θ of the way from the left node to the right one, the half-links in (6) become unequal, and

m_link = θm₁ + (1 − θ)m₂,  1/ε_link = θ/ε₁ + (1 − θ)/ε₂  (35)

One cell then contains both materials, so its source integral must be split as well. For a graded transition, which an atomic-scale interface may resemble more closely than a step, the same integration gives m_link as the average of m(z) over the link and 1/ε_link as the average of 1/ε(z). The arithmetic and harmonic means are these averages for an abrupt interface at the midpoint. The numerical output below lists the errors for all mesh steps.

Calculated quantities

```
fields: silicon 1.00, oxide 3.00 MV/cm
permittivity: silicon 11.7, oxide 3.9; barrier 3.1 eV
oxide 2.0 nm, silicon box 20.0 nm, charge depth 1.2 nm
oxide mass 0.5 m0
heavy mass 0.916 m0: exact level 165.789 meV
  means: arithmetic 0.7080, harmonic 0.6469 m0
  link mass from exact state, h=0.02, 0.01 nm: 0.6995, 0.7037 m0
  level error (meV): h (nm), arithmetic mass, harmonic mass
   0.20000    -2.1317    -0.8339
   0.10000    -0.5542     0.0933
   0.05000    -0.1401     0.1832
   0.02500    -0.0351     0.1265
   0.01250    -0.0088     0.0720
   0.00625    -0.0022     0.0382
  orders: arithmetic 2.000, harmonic 0.915
  wrong-mean shift per nm of h: formula 6.460, mesh 6.461 meV
light mass 0.19 m0: exact level 254.700 meV
  means: arithmetic 0.3450, harmonic 0.2754 m0
  link mass from exact state, h=0.02, 0.01 nm: 0.3372, 0.3411 m0
  level error (meV): h (nm), arithmetic mass, harmonic mass
   0.20000    -6.2272    -0.5155
   0.10000    -1.6822     1.2587
   0.05000    -0.4297     1.0470
   0.02500    -0.1080     0.6298
   0.01250    -0.0270     0.3414
   0.00625    -0.0068     0.1773
  orders: arithmetic 1.999, harmonic 0.945
  wrong-mean shift per nm of h: formula 29.431, mesh 29.457 meV
permittivity means: harmonic 5.8500, arithmetic 7.8000
link permittivity from exact potential, h=0.02, 0.01 nm: 5.8561, 5.8530
exact voltage drop 0.7200 V
drop error (mV): h (nm), harmonic eps, arithmetic eps
   0.20000   -0.55533  -10.54377
   0.10000   -0.13887   -5.13743
   0.05000   -0.03472   -2.53454
   0.02500   -0.00868   -1.25866
   0.01250   -0.00217   -0.62717
   0.00625   -0.00054   -0.31304
orders: harmonic 2.000, arithmetic 1.002
oxide lost by arithmetic eps, in units of h: formula 0.1667, mesh 0.1667
mean depth 1.075 nm; sheet density 6.47e+12 cm^-2
own-charge bending, first order, all charge in layer: -29.1 meV
nonparabolicity (0.5/eV) -3.04 meV; image at mean depth 14.3 meV
oxide mass 0.4 instead of 0.5 m0: 0.90 meV
tunnelling width, WKB exponent only: 1.5e-12 eV
depletion sheet (1e18 cm^-3, 0.95 V): 3.51e+12 cm^-2
Fermi spread at 0 K 40.7 meV; kT at 300 K 25.9 meV
light-heavy splitting 88.9 meV
oxide field / rough breakdown field 10 MV/cm: 0.30
```
